# Why a Thick Polar Film Exchanges Near-Field Heat Almost Like Bulk

**Q:** I have a 200 nm LiF film, 20 nm away from a thick piece of LiF, in vacuum at 300 K. What sets how deep the near field reaches into the film?

**A:** The in-plane wavevector \(k\) of each mode does. Gap \(d\) and thickness \(t\) are far below the reduced wavelength \(c/\omega\), which is about 2800 nm at the surface-mode energy, so I use electrostatics. Inside LiF near \(\omega_T\) the corresponding length \(c/(\omega|\sqrt\varepsilon|)\) is only about 450 nm; this matters for the few modes of smallest \(k\), and retardation is taken up below. Both bodies have the same local, isotropic permittivity \(\varepsilon=\varepsilon'+i\varepsilon''\), and fields vary as \(e^{-i\omega t}\). In vacuum and in LiF alike, \(\nabla^2\phi=0\) with in-plane variation \(e^{ikx}\) gives \(e^{\pm kz}\). The decay length is \(1/k\) on both sides.

Let a half-space fill \(z>0\), with incident potential \(\phi_0e^{-kz}\), reflected potential \(-r\phi_0e^{kz}\) and inner potential \(A\phi_0e^{-kz}\). Continuity of \(\phi\) and of \(\varepsilon\,\partial_z\phi\) gives

\[
1-r=A,\qquad 1+r=\varepsilon A\quad\Rightarrow\quad r=\frac{\varepsilon-1}{\varepsilon+1}.
\]

**Q:** How does that become a heat flow?

**A:** First find the absorption. Since \(\nabla\cdot\mathbf D=0\), we have \(\mathbf E\cdot\partial_t\mathbf D=-\nabla\cdot(\phi\,\partial_t\mathbf D)\), so \(\phi\,\partial_tD_z\) is the energy flux. At the surface \(D_z=\varepsilon_0k(1+r)\phi_0\), and the mean absorbed power per area is

\[
P=\tfrac12\mathrm{Re}\,[\phi(-i\omega D_z)^*]=-\tfrac12\varepsilon_0\omega k|\phi_0|^2\,\mathrm{Im}[(1-r)(1+r^*)]=\varepsilon_0\omega k\,\mathrm{Im}\,r\,|\phi_0|^2 .
\]

This holds for any layered body with reflection \(r\).

Next comes the thermal noise. A charge sheet \(\sigma\) on the surface makes the body add the potential \(-r\sigma/(2\varepsilon_0k)\). The interaction energy is \(+\sigma\phi\), so the susceptibility is \(\chi=r/(2\varepsilon_0k)\). The fluctuation-dissipation theorem gives the one-sided spectrum, per \(d\omega/2\pi\),

\[
\langle\phi^2\rangle_\omega=\frac{4\Theta\,\mathrm{Im}\chi}{\omega}=\frac{2\Theta\,\mathrm{Im}\,r}{\varepsilon_0k\omega},\qquad \Theta=\frac{\hbar\omega}{e^{u}-1},\quad u=\frac{\hbar\omega}{k_BT}.
\]

Zero-point terms cancel in the net flow. With reflections in the gap, the amplitude \(a\) leaving body 1 obeys \(a=\phi_1+r_1r_2e^{-2kd}a\), because the two minus signs cancel. Body 2 receives \(ae^{-kd}\). Inserting this in \(P\), with squared peak amplitude \(2\langle\phi^2\rangle\), gives \(\Theta\mathcal T\), where

\[
\mathcal T=\frac{4\,\mathrm{Im}\,r_1\,\mathrm{Im}\,r_2\,e^{-2kd}}{|1-r_1r_2e^{-2kd}|^2},\qquad
h=\int_0^\infty\!\frac{d\omega}{2\pi}\,k_Bf\int_0^\infty\!\frac{k\,dk}{2\pi}\,\mathcal T .
\]

Here \(h\) is the heat-transfer coefficient and \(k_Bf=\partial\Theta/\partial T\), so \(f=[(u/2)/\sinh(u/2)]^2\). Substituting \(x=kd\) shows that \(h=F(t/d)/d^2\).

**Q:** Which \(k\) carry the heat between thick bodies?

**A:** I use one lattice oscillator,

\[
\varepsilon=\varepsilon_\infty\frac{\omega_L^2-\omega^2-i\gamma\omega}{\omega_T^2-\omega^2-i\gamma\omega}.
\]

Let \(X=\omega^2+i\gamma\omega\). The denominator of \(r\) becomes \((\varepsilon_\infty+1)(\omega_s^2-X)\), with \(\omega_s^2=(\varepsilon_\infty\omega_L^2+\omega_T^2)/(\varepsilon_\infty+1)\). Dividing the numerator by it leaves

\[
r=\frac{\varepsilon_\infty-1}{\varepsilon_\infty+1}+\frac{B}{\omega_s^2-\omega^2-i\gamma\omega},\qquad
B=\frac{2\varepsilon_\infty(\omega_L^2-\omega_T^2)}{(\varepsilon_\infty+1)^2}.
\]

Near the surface mode I drop the constant. With \(\Delta=\omega-\omega_s\), \(a=\gamma/2\) (from here on) and \(g=B/(2\omega_s)\), this is \(r\simeq-g/(\Delta+ia)\). Define \(\kappa=ge^{-kd}\). Then

\[
\mathcal T\simeq\frac{4a^2\kappa^2}{[(\Delta-\kappa)^2+a^2][(\Delta+\kappa)^2+a^2]} .
\]

These are two surface resonators coupled by \(\kappa\). The line positions \(\omega_s\pm\kappa\) need \(\kappa\ll\omega_s\); for LiF, with \(\hbar g\approx17\) meV, the true lines at \(kd=0.1\) lie at 44 and 81 meV instead of 55 and 85 meV, though \(\mathcal T\) integrated over frequency hardly changes (weighted with \(f\), it is about 12 % higher at that \(k\)). The overlap of two Lorentzians of half-width \(a\), centred \(2\kappa\) apart, gives \(\int d\Delta\,[\ldots]^{-1}[\ldots]^{-1}=\pi/[2a(\kappa^2+a^2)]\), so

\[
\int\frac{d\omega}{2\pi}\mathcal T=\frac{\gamma}{2}\,\frac{\kappa^2}{\kappa^2+\gamma^2/4}=\frac{\gamma/2}{1+e^{2kd}/R^2},\qquad R=\frac{B}{\gamma\omega_s}.
\]

Modes well below \(k_cd=\ln R\) transfer at the saturated rate \(\gamma/2\); the rate has fallen to \(\gamma/4\) at \(k_c\) and decays as \(e^{-2kd}\) beyond. The weight \(k\,dk\) favours modes somewhat below \(k_c\), with the maximum for LiF near \(kd=2.2\); for LiF about 27 % of the heat flows above it. With \(v=2kd\), the integral over \(k\) is the standard one for the dilogarithm:

\[
h\simeq\frac{k_Bf_s\gamma}{4\pi d^2}\cdot\frac14\int_0^\infty\frac{v\,dv}{1+e^v/R^2}
=\frac{k_Bf_s\gamma}{16\pi d^2}\,[-\mathrm{Li}_2(-R^2)] .
\]

For \(R\gg1\) the bracket is close to \(2\ln^2R+\pi^2/6\).

**Q:** And for my LiF?

**A:** Rough typical values are \(\varepsilon_\infty=1.9\), \(\hbar\omega_T=38\) meV, \(\hbar\omega_L=82\) meV and \(\hbar\gamma=2\) meV. They give \(\hbar\omega_s=70.0\) meV, \(f_s=0.561\), \(R=17.0\) and \(\ln R=2.835\). The bracket is \(2(2.835)^2+1.645=17.7\). With \(\gamma=3.04\times10^{12}\ \mathrm{s^{-1}}\),

\[
h\simeq\frac{(1.381\times10^{-23})(0.561)(3.04\times10^{12})(17.7)}{16\pi\,(20\times10^{-9})^2}\approx2.07\times10^4\ \mathrm{W/(m^2K)} .
\]

Integrating the unapproximated \(\mathcal T\) gives \(2.09\times10^4\) in the same units. Of this heat, 10, 50 and 90 % flows below \(kd=0.93\), 2.19 and 3.54. The middle 80 % therefore has decay lengths from about \(1.1d\) down to \(0.3d\), and the median mode has 9.1 nm.

Absorption follows \(|\mathbf E|^2\propto e^{-2kz}\), so one mode leaves the fraction \(1-e^{-2kD}\) within depth \(D\). Averaged over the modes of a thick body, half the heat lands in the first 3.4 nm, 90 % within 14 nm, and 94 to 95 % within one gap distance.

**Q:** Near resonance \(|r|\) reaches 17. Could a weak field at the back of the film be amplified and spoil the argument?

**A:** It could, so decay alone does not settle the question. Write \(s=e^{-2kt}\) and \(y=e^{-kd}\). Inside a free-standing film \(\phi\propto e^{-kz}+b\,e^{kz}\). At the back face the reflection coefficient is \(-r\), because film and vacuum swap roles, hence \(b=rs\). The front-face conditions give

\[
\frac{1+r_f}{1-r_f}=\varepsilon\,\frac{1-rs}{1+rs},\qquad \varepsilon=\frac{1+r}{1-r}
\quad\Rightarrow\quad r_f=\frac{r(1-s)}{1-r^2s}.
\]

The danger is visible in \(r^2s\). Now put the film opposite the half-space. From \(\mathrm{Im}[r(1-r^{*2}s)]=\mathrm{Im}\,r\,(1+|r|^2s)\),

\[
\mathcal T_f=\frac{4(\mathrm{Im}\,r)^2(1-s)(1+|r|^2s)\,y^2}{|1-r^2p|^2},\qquad p=y^2+s(1-y^2).
\]

As a test, thermal noise sources were summed cell by cell through a film with \(kt=1.5\), \(kd=0.8\) and \(\varepsilon=-1.538+0.1558i\) (the LiF model at 66 meV). The result was \(\mathcal T_f=0.0914\), the same as from the formula.

For well-separated lines (\(R^2p\gg1\)) there are up to three resonances.

- At \(\Delta=0\), \(\mathrm{Im}\,r=|r|\) is large, and the transmission is \(4(1-s)(s+R^{-2})y^2/p^2\). The \(R^{-2}\) part is the tail of the outer lines and is present for bulk too; the central line adds \(4(1-s)sy^2/p^2\) and dominates only if \(R^2s\gg1\).
- At \(\Delta=\pm g\sqrt p\), \(|r|^2=1/p\), \(\mathrm{Im}\,r=a/(gp)\) and \(|1-r^2p|^2\simeq4a^2/(g^2p)\). Each height is \((1-s)(p+s)y^2/p^2\).

For \(t>d\) and small \(s\), let \(\eta=s/y^2=e^{-2k(t-d)}\). The outer heights are \((1+2\eta)/(1+\eta)^2\simeq1-\eta^2\), and the central line adds about \(4\eta\) to the bulk background. The large \(|r|\) has dropped out: coupling across the gap moves the front-face resonance away from that of the back face. Beyond \(k_c\) the lines merge, but there \(|r|\le R<1/y\), so \(|r|^2s<\eta\) and the correction stays small.

**Q:** So is the remaining error about \(e^{-2t/d}\)?

**A:** No. That would be \(2\times10^{-9}\) at \(t=10d\), while the computed film-to-bulk ratio is 1.0008. Modes with \(k\lesssim1/t\) always reach the back face, and their share of the \(k\)-plane falls as \((d/t)^2\). At \(t=10d\), modes with \(kt<3\) supply 95 to 96 % of the summed absolute change.

For these modes \(kd\to0\), so \(y=p=1\). Using \(\mathrm{Im}\,r=2\varepsilon''/|\varepsilon+1|^2\) and \(1-r^2=4\varepsilon/(\varepsilon+1)^2\),

\[
\mathcal T_f-\mathcal T_{\rm bulk}=\frac{\varepsilon''^2}{|\varepsilon|^2}\left[s(|r|^2-1)-s^2|r|^2\right].
\]

With \(\int k\,s\,dk=1/(4t^2)\) and \(\int k\,s^2dk=1/(16t^2)\),

\[
h_f-h_{\rm bulk}\simeq\frac{k_B}{2\pi t^2}\int\frac{d\omega}{2\pi}\,f\,\frac{\varepsilon''^2}{|\varepsilon|^2}\,\frac{3|r|^2-4}{16}.
\]

For low loss, three lines contribute. At \(\omega_T\) and \(\omega_L\), \(|r|=1\) and \(\varepsilon''^2/|\varepsilon|^2\) is a Lorentzian of unit height, whose integral over \(d\omega/2\pi\) is \(\gamma/4\). Each gives \(-\gamma f/64\). At \(\omega_s\), where \(\varepsilon\simeq-1\), the product \(|r|^2\varepsilon''^2/|\varepsilon|^2\) is four times such a Lorentzian and gives \(+3\gamma f_s/16\). Therefore

\[
h_f-h_{\rm bulk}\simeq\frac{k_B\gamma}{2\pi t^2}\left[\frac{3f_s}{16}-\frac{f_T+f_L}{64}\right].
\]

For LiF, \(f_T=0.838\) and \(f_L=0.460\). The bracket is \(0.1052-0.0203=0.085\), and the excess is about 14 W/(m²K), or \(0.068(d/t)^2\) relative to bulk. Direct electrostatic integration at \(t=100d\) gives a coefficient of 0.067, tending to 0.066 for still thicker films. This tests the formula, not a real film: for \(d=20\) nm, \(100d\) is 2 µm, comparable to \(c/\omega\). With retardation the evanescent coefficient is 0.058 at \(t=10d\) and already negative at \(t=20d\), where \(t\) is still only \(0.14\,c/\omega\). For \(t\) from 50 to 400 nm and \(d=2\) or 20 nm, retardation lowers the evanescent excess by a nearly constant 4.5 to 6.3 W/(m²K). The law therefore needs \(d\ll t\) and an excess far above this amount, roughly \(t\lesssim100\) nm here; \(t\ll c/\omega\) is not enough. For \(d=20\) nm no such range exists: the retarded coefficient runs 0.097, 0.058, 0.025 and \(-0.013\) at \(t=100\), 200, 300 and 400 nm. At \(t=10d\) the next order matters: replacing \(t\) by \(t-d\), as \(\eta\) suggests, raises the estimate by a factor 1.23, close to the computed electrostatic excess of 17 W/(m²K).

**Q:** The film beats bulk. Does that continue as I thin it?

**A:** Only for a while. The ratio peaks at about 1.12 near \(t=1.2d\) and drops below 1 near \(t=0.9d\). With gap and material held fixed, some ratios are:

| \(t/d\) | film/bulk |
|---|---|
| 3 | 1.016 |
| 1 | 1.08 |
| 0.3 | 0.21 |
| 0.1 | 0.05 |

At \(t=d\), \(s=y^2\). For small \(y^2\) the central height is 1 and the outer ones are \(3/4\) each, a sum of 2.5 against 2 for bulk. That 25 % gain assumes both small \(y^2\), which fails for \(kd\lesssim1\), and well-separated lines, which fails near \(k_c\). For LiF the gain per mode peaks near 19 % at \(kd\approx1\) to 1.5 and is gone at \(k_c\); the full integral gives 8 %.

For \(t\ll d\) and \(s\gg y^2\), \(p\simeq s\), and the heights fall to \(4(1-s)y^2/s\) and \(2(1-s)y^2/s\), with \(1-s\simeq2kt\) where \(kt\ll1\). The two film faces couple so strongly that their modes are out of tune with the half-space. Bulk data are then a poor guide.

**Q:** My film sits on a chip. How far can I trust these numbers?

**A:** At \(t=10d\), a lossless backing with \(\varepsilon=11.7\), roughly silicon, gives an electrostatic film-to-bulk ratio of 1.0016, and an ideal metal gives 0.9998. The sign of the small difference thus depends on the backing. A lossy or polar substrate was not computed.

Retardation changes the bulk evanescent \(h\) by less than 0.1 %, and the free-standing ratio becomes 1.0006. (In the retarded part of the program, \(x\) stands for \(d\sqrt{k^2-\omega^2/c^2}\), the vacuum decay constant times \(d\), and not for \(kd\).) The evanescent ratios on silicon (counting heat absorbed in the film only) and on metal become 1.0013 and 0.9995. Propagating waves add at most about 6 W/(m²K): about 4 for bulk, but less than 0.1 absorbed in the film. That is not small against the excess of about 12 W/(m²K), and with these waves counted the ratios are 1.0004 free-standing, 1.0011 on silicon and 0.9993 on metal. The fourth decimal of each ratio thus depends on retardation. With a rough film conductivity of 10 W/(m K), the temperature drop across the film is about \(4\times10^{-4}\) of that across the gap. For a rough lattice constant of 0.4 nm, \(k\) times that length is 0.04 for the median mode, which supports a local permittivity.

The absolute \(h\) is less secure than the ratio. Real LiF has multiphonon absorption that one oscillator omits. Doubling \(\gamma\) as a crude stand-in raises \(h\) to \(2.6\times10^4\) W/(m²K), by 23 %, while the ratio stays at 1.001. The depths depend on damping too, since \(k_cd=\ln R\). A rough two-oscillator fit with a broad side band near 62 meV (\(\varepsilon_\infty=1.96\), strengths 6.8 and 0.11 at 306 and 503 cm⁻¹, dampings 0.06 and 0.18 of these frequencies) nearly triples \(\varepsilon''\) at 70 meV, raises \(h\) by about 30 % and lengthens the median decay length from 9 to about 12 nm; the ratio again stays near 1.001. At 400 K with unchanged damping, \(h\) is \(2.7\times10^4\) W/(m²K); if \(\gamma\) is scaled in proportion to \(T\), it is \(2.9\times10^4\).

Real devices also break the assumption of flat, parallel faces. Since \(h\propto d^{-2}\) here, an 18 nm gap in place of 20 nm raises \(h\) by \((20/18)^2-1\approx23\,\%\). Spacers and residual gas carry further heat outside this model. For a local polar film on a lossless backing, with \(t\ge10d\) and both lengths far below \(c/\omega\), gap control and damping therefore matter far more than film thickness. The numerical output lists the remaining values.

## Calculated quantities

```
LiF model, rough values: eps_inf = 1.9
E_TO, E_LO, damping = 38, 82, 2 meV
temperature = 300 K, gap = 20 nm, film = 200 nm
static permittivity of model = 8.85
surface-mode energy = 70.02 meV
reduced wavelength there = 2818 nm
peak reflection R = 17.04, ln R = 2.835
thermal factor f at surface mode = 0.5611
f at E_TO, E_LO = 0.8378, 0.4595
noise test at 66 meV: eps = -1.538 + 0.156 i
  (kt = 1.5, kd = 0.8) simulated transmission = 0.09138
  transmission from formula = 0.09138
  share absorbed within kz = 0.5: simulated 0.6321, formula 0.6321
narrow-band test, resonator formula / numerical = 1.0000
bulk h, numerical, no retardation = 20908 W/(m^2 K)
bulk h, resonator formula = 20745 W/(m^2 K)
kd below which 10, 50, 90 % of heat flows = 0.93, 2.19, 3.54
median-mode decay length 1/k = 9.1 nm
share of heat deposited within one gap depth = 0.945
depth holding 50 % of heat = 3.35 nm
depth holding 90 % of heat = 14.08 nm
film/bulk heat ratio at t/d =  0.1 : 0.05262
film/bulk heat ratio at t/d =  0.3 : 0.20509
film/bulk heat ratio at t/d =  1.0 : 1.07857
film/bulk heat ratio at t/d =  3.0 : 1.01568
film/bulk heat ratio at t/d = 10.0 : 1.00082
share of |film-bulk| change from kt < 3, t/d = 10: 0.955
(film/bulk - 1)(t/d)^2, touching limit = 0.0656
(film/bulk - 1)(t/d)^2 at t/d = 100 = 0.0671
same coefficient, low-loss formula = 0.0678
low-loss test (damping 0.2 meV), formula / numerical = 1.0002
naive exp(-2t/d) at t/d = 10: 2.06e-09
retarded evanescent h, bulk = 20915 W/(m^2 K)
retarded evanescent h, film = 20927 W/(m^2 K)
retarded film/bulk ratio = 1.00059
upper bound on propagating waves = 6.12 W/(m^2 K)
film/bulk ratio on backing eps = 11.7 (rough Si) = 1.00155
film/bulk ratio on ideal metal = 0.99982
doubled damping: bulk h = 25655 W/(m^2 K)
doubled damping: film/bulk ratio = 1.00119
bulk h at 400 K, same damping = 26620 W/(m^2 K)
rough film conductivity = 10 W/(m K)
temperature drop in film / drop in gap = 4.2e-04
rough lattice constant = 0.4 nm; k times it, median mode = 0.044
```
